**Velocity variances of equal-mass ions in a cold gas**

For constant collision frequency $\nu$ and isotropic centre-of-mass scattering, the drift velocity is $v_d=2a/\nu$, where $a$ is the acceleration. The longitudinal and transverse variances, divided by $v_d^2$, are $L=5/9$ and $T=2/9$. The program asserts these results against a particle simulation, which gives $L=0.5552$ and $T=0.2225$. It also asserts the formulas for a warm gas, backward scattering, unequal masses and inelastic loss, and the relaxation of the mean velocity. Angular quadrature tests the collision average of the squared longitudinal velocity, and direct integration tests the polarization deflection angle at two impact parameters. For Si$^+$ in nitrogen at 0.1 Torr, 300 K and 6 V/cm, the model drift velocity is about 1400 m/s. The simulated hard-sphere comparison gives $L=0.3445$ and $T=0.2228$, showing that the longitudinal ratio depends on how the collision frequency varies with speed.

## Program and output

```python
"""
Result under test: ions of mass m, accelerated at a constant rate a through a
cold gas of equal-mass atoms, with elastic scattering isotropic in the
centre-of-mass frame at constant collision frequency nu, have
    drift velocity         v_d = 2 a / nu
    longitudinal variance  (5/9) v_d^2
    transverse variance    (2/9) v_d^2   (per transverse axis).
Symbols: q = <1 - cos chi>, s = <sin^2 chi> for scattering angle chi;
x = ion mass / total mass; loss = fraction of relative energy lost.
The simulation follows flights and collisions and uses no moment equation.
Simulation units: a = 1, and nu = 1 (or mean free path = 1 for hard spheres).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.special import ellipkm1

rng = np.random.default_rng(2718)


def scatter(v, width=0.0, x=0.5, back=0.0, loss=0.0):
    """Collide each ion with a gas atom; 'back' = share of exact reversals."""
    gas = width * rng.standard_normal(v.shape)
    rel = v - gas
    speed = np.sqrt(np.sum(rel**2, axis=1))[:, None]
    n = rng.standard_normal(v.shape)
    n /= np.sqrt(np.sum(n**2, axis=1))[:, None]
    if back > 0:
        flip = rng.random(len(v)) < back
        n[flip] = -rel[flip] / speed[flip]
    centre = x * v + (1 - x) * gas
    return centre + (1 - x) * np.sqrt(1 - loss) * speed * n


def simulate(steps=190, burn=40, hard_sphere=False, **options):
    """Sample velocities just before events of a constant-rate Poisson clock.

    Such samples follow the time-stationary distribution. For hard spheres
    an event is a real collision with probability speed / cap.
    """
    count, cap = 40000, 6.0
    rate = cap if hard_sphere else 1.0
    v = np.zeros((count, 3))
    total = np.zeros(4)
    for step in range(steps):
        v[:, 2] += rng.exponential(1 / rate, count)
        speed = np.sqrt(np.sum(v**2, axis=1))
        if step >= burn:
            freq = np.minimum(speed, cap) if hard_sphere else 1.0
            total += [v[:, 2].mean(), (v[:, 2]**2).mean(),
                      (v[:, :2]**2).mean(), (freq * v[:, 2]).mean()]
        new = scatter(v, **options)
        if hard_sphere:
            hit = rng.random(count) < speed / cap
            v[hit] = new[hit]
        else:
            v = new
    drift, vz2, vt2, friction = total / (steps - burn)
    return drift, vz2 / drift**2 - 1, vt2 / drift**2, friction


def angle_ratios(q, s):
    return (4*q - s) / (4*q + 3*s), 2*s / (4*q + 3*s)


def mass_ratios(x):
    y = 1 - x
    total = 1 / x
    vz2 = (2*y + y**2 / (3*x)) / (1 - x**2)
    return vz2 - 1, (total - vz2) / 2


def loss_ratios(eps):
    total = 4 / (2 + eps)
    vz2 = 4 / 3 * (1 + (1 - eps) * total / 12)
    return vz2 - 1, (total - vz2) / 2


def close(found, expected, tol=0.015):
    # tolerance: several standard errors of the sampled second moments
    assert np.allclose(found, expected, rtol=0, atol=tol), (found, expected)


# --- collision average of v_z'^2 by angular quadrature ---
v0 = np.array([0.7, -0.4, 1.1])
v0sq = v0 @ v0
e1 = v0 / np.sqrt(v0sq)
e2 = np.cross(e1, [1.0, 0.0, 0.0])
e2 /= np.linalg.norm(e2)
e3 = np.cross(e1, e2)
nodes, weights = np.polynomial.legendre.leggauss(12)
azimuths = 2 * np.pi * np.arange(8) / 8
for p1, p2 in ((0.0, 0.0), (0.5, 0.6)):
    density = (1 + p1*nodes + p2*(3*nodes**2 - 1)/2) / 2
    c1 = np.sum(weights * density * nodes)
    c2 = np.sum(weights * density * nodes**2)
    average = 0.0
    for c, w in zip(nodes, weights * density):
        for az in azimuths:
            n = c*e1 + np.sqrt(1-c*c)*(np.cos(az)*e2 + np.sin(az)*e3)
            after = v0/2 + np.sqrt(v0sq)/2*n
            average += w * after[2]**2 / len(azimuths)
    s0 = 1 - c2
    general = v0[2]**2*(1/4 + c1/2 + c2/4 - s0/8) + v0sq*s0/8
    assert abs(average - general) < 1e-12
    if p1 == 0:
        assert abs(average - (v0[2]**2/4 + v0sq/12)) < 1e-12

# --- main result and its extensions against the particle simulation ---
main = simulate()
close(main[0], 2.0)
close(main[1:3], (5/9, 2/9))
warm = simulate(width=0.8)
close(warm[0], 2.0)
close(warm[1:3], (5/9 + 0.8**2/4, 2/9 + 0.8**2/4))
half_back = simulate(back=0.5)
half_back_formula = angle_ratios(1.5, 1/3)
close(half_back[1:3], half_back_formula)
all_back = simulate(back=1.0)
close(all_back[1:3], (1.0, 0.0))
heavy = simulate(x=0.7, steps=260, burn=80)
close(heavy[0], 1/0.3, 0.03)
close(heavy[1:3], mass_ratios(0.7))
lossy = simulate(loss=0.4)
close(lossy[1:3], loss_ratios(0.4))
hard = simulate(hard_sphere=True, steps=520, burn=120, )
close(hard[3] / 2, 1.0)   # mean friction must balance the acceleration

# --- relaxation of the mean velocity, from rest to time 2/nu ---
dt = 0.02
v = np.zeros((40000, 3))
for _ in range(100):
    v[:, 2] += dt / 2
    hit = rng.random(len(v)) < 1 - np.exp(-dt)
    v[hit] = scatter(v[hit])
    v[:, 2] += dt / 2
relaxed = v[:, 2].mean()
close(relaxed, 2 * (1 - np.exp(-1)), 0.03)


# --- classical scattering by the polarization attraction -C/r^4 ---
# beta = impact parameter / capture impact parameter; delta = |beta - 1|
def deflection(delta, inside):
    if inside:
        beta = 1 - delta
        return np.pi - 2*np.sqrt(2)*beta*ellipkm1(delta*(2 - delta)/2)
    root = np.sqrt(-np.expm1(-4*np.log1p(delta)))
    turning = np.sqrt(2 / (1 + root))
    return np.pi - 2*turning*ellipkm1(2*root / (1 + root))


def radial(u, beta):
    return 1 / np.sqrt(1 - u*u + u**4/(4*beta**4))


direct_in = quad(radial, 0, 2, args=(0.6,))[0]
direct_in += quad(radial, 2, np.inf, args=(0.6,))[0]
assert abs(np.pi - 2*direct_in - deflection(0.4, True)) < 1e-6
b_out = 1.5
u_turn = np.sqrt(2*b_out**4*(1 - np.sqrt(1 - b_out**-4)))
direct_out = quad(lambda t: u_turn*np.cos(t)*radial(u_turn*np.sin(t), b_out),
                  0, np.pi/2 - 1e-5)[0]
assert abs(np.pi - 2*direct_out - deflection(0.5, False)) < 1e-4


def polarization_sections(points):
    """Momentum and sin^2 cross-sections, in units of the capture area."""
    result = np.zeros(2)
    for inside, start in ((True, 0.0), (False, -5.0)):
        t = np.linspace(start, 30, points)
        delta = np.exp(-t)
        beta = 1 - delta if inside else 1 + delta
        chi = deflection(delta, inside)
        for k, f in enumerate((1 - np.cos(chi), np.sin(chi)**2)):
            result[k] += simpson(2*beta*delta*f, x=t)
    return result


q_pol, s_pol = polarization_sections(20001)
assert np.allclose([q_pol, s_pol], polarization_sections(10001), atol=1e-6)
pol_L, pol_T = angle_ratios(q_pol, s_pol)

# --- worked example: Si+ in N2; rough typical inputs ---
mass_u, pressure_torr, temp, field_vcm = 28.0, 0.1, 300.0, 6.0
alpha_A3, gap_cm = 1.7, 1.0
mass = mass_u * sc.atomic_mass
density = pressure_torr * sc.torr / (sc.k * temp)
field = field_vcm * 100
C = alpha_A3*1e-30 * sc.e**2 / (8*np.pi*sc.epsilon_0)
mu = mass / 2
capture_rate = 2*np.pi*np.sqrt(2*C/mu)
for g in (500.0, 3000.0):
    energy = mu*g*g/2
    b_cap = (4*C/energy)**0.25
    r = np.linspace(0.4, 2.0, 200001) * b_cap
    barrier = np.max(energy*b_cap**2/r**2 - C/r**4)
    assert abs(barrier/energy - 1) < 1e-8
    assert abs(np.pi*b_cap**2*g/capture_rate - 1) < 1e-12
nu = density * capture_rate * q_pol
accel = sc.e * field / mass
vd = 2 * accel / nu
sig_L, sig_T = np.sqrt(5/9)*vd, np.sqrt(2/9)*vd
T_L, T_T = mass*sig_L**2/sc.k, mass*sig_T**2/sc.k
cm_energy = mass*vd**2/2
orbit_A = (4*C/cm_energy)**0.25/np.sqrt(2)*1e10
thermal = sc.k*temp/(mass*vd**2)
relax_mm = 2*vd/nu*1e3
mass_si, mass_n2 = 28.09, 28.01
mass_L, mass_T = mass_ratios(mass_si/(mass_si + mass_n2))
rot_L, rot_T = loss_ratios(0.1)


def pair(label, a, b):
    print(f"{label}: L {a:.4f}, T {b:.4f}")


print("L, T = variance / drift velocity squared (dimensionless)")
pair("Formula, cold isotropic", 5/9, 2/9)
pair("Simulation, cold isotropic", main[1], main[2])
print(f"Simulated drift velocity: {main[0]:.4f} a/nu")
print(f"Simulated mean velocity at t=2/nu from rest: {relaxed:.3f} a/nu")
print(f"Formula for the same: {2*(1-np.exp(-1)):.3f} a/nu")
pair("Simulation, half backward scattering", half_back[1], half_back[2])
pair("Formula, half backward scattering", *half_back_formula)
pair("Simulation, all backward scattering", all_back[1], all_back[2])
print("Example: Si+ in N2, rough typical inputs")
print(f"Common mass: {mass_u:.1f} u")
print(f"Pressure: {pressure_torr:.2f} Torr")
print(f"Gas temperature: {temp:.0f} K")
print(f"Field: {field_vcm:.1f} V/cm")
print(f"N2 polarizability: {alpha_A3:.1f} angstrom^3")
print(f"Gas density: {density*1e-6:.3e} cm^-3")
print(f"Reduced field E/N: {field/density*1e21:.1f} Td")
print(f"Capture rate coefficient: {capture_rate*1e6:.3e} cm^3/s")
print(f"Momentum section / capture area: {q_pol:.4f}")
print(f"sin^2 section / capture area: {s_pol:.4f}")
print(f"Effective isotropic collision frequency: {nu:.3e} s^-1")
print(f"Ion acceleration: {accel:.3e} m/s^2")
print(f"Drift velocity: {vd:.0f} m/s")
print(f"Mobility: {vd/field*1e4:.3e} cm^2/Vs")
print(f"Longitudinal rms spread: {sig_L:.0f} m/s")
print(f"Transverse rms spread: {sig_T:.0f} m/s")
print(f"Longitudinal temperature, cold-gas model: {T_L:.0f} K")
print(f"Transverse temperature, cold-gas model: {T_T:.0f} K")
print(f"Longitudinal m*variance: {mass*sig_L**2/sc.e:.4f} eV")
print(f"Transverse m*variance: {mass*sig_T**2/sc.e:.4f} eV")
print(f"Mean ion kinetic energy: {mass*vd**2/sc.e:.4f} eV")
print(f"Relaxation length 2*vd/nu: {relax_mm:.3f} mm")
print("Neglected effects, one at a time")
print(f"Thermal addition to L and to T: {thermal:.4f}")
pair("Gas at stated temperature", 5/9 + thermal, 2/9 + thermal)
print(f"Longitudinal temperature, warm gas: {T_L+temp:.0f} K")
print(f"Transverse temperature, warm gas: {T_T+temp:.0f} K")
pair("Polarization angular distribution, point core", pol_L, pol_T)
pair("Hard spheres, simulated", hard[1], hard[2])
print(f"Mean centre-of-mass energy: {cm_energy/sc.e:.4f} eV")
print(f"Orbiting distance at that energy: {orbit_A:.2f} angstrom")
print(f"Isotope-averaged masses: Si {mass_si:.2f} u, N2 {mass_n2:.2f} u")
pair("Isotope-averaged masses", mass_L, mass_T)
pair("Trial 10% relative-energy loss", rot_L, rot_T)
print(f"Voltage across {gap_cm:.0f} cm: {field_vcm*gap_cm:.1f} V")
print("PASS")
```

It prints:

```
L, T = variance / drift velocity squared (dimensionless)
Formula, cold isotropic: L 0.5556, T 0.2222
Simulation, cold isotropic: L 0.5552, T 0.2225
Simulated drift velocity: 2.0000 a/nu
Simulated mean velocity at t=2/nu from rest: 1.269 a/nu
Formula for the same: 1.264 a/nu
Simulation, half backward scattering: L 0.8092, T 0.0951
Formula, half backward scattering: L 0.8095, T 0.0952
Simulation, all backward scattering: L 1.0004, T 0.0000
Example: Si+ in N2, rough typical inputs
Common mass: 28.0 u
Pressure: 0.10 Torr
Gas temperature: 300 K
Field: 6.0 V/cm
N2 polarizability: 1.7 angstrom^3
Gas density: 3.219e+15 cm^-3
Reduced field E/N: 186.4 Td
Capture rate coefficient: 8.161e-10 cm^3/s
Momentum section / capture area: 1.1052
sin^2 section / capture area: 0.7703
Effective isotropic collision frequency: 2.903e+06 s^-1
Ion acceleration: 2.068e+09 m/s^2
Drift velocity: 1424 m/s
Mobility: 2.374e+04 cm^2/Vs
Longitudinal rms spread: 1062 m/s
Transverse rms spread: 671 m/s
Longitudinal temperature, cold-gas model: 3795 K
Transverse temperature, cold-gas model: 1518 K
Longitudinal m*variance: 0.3270 eV
Transverse m*variance: 0.1308 eV
Mean ion kinetic energy: 0.5887 eV
Relaxation length 2*vd/nu: 0.981 mm
Neglected effects, one at a time
Thermal addition to L and to T: 0.0439
Gas at stated temperature: L 0.5995, T 0.2661
Longitudinal temperature, warm gas: 4095 K
Transverse temperature, warm gas: 1818 K
Polarization angular distribution, point core: L 0.5423, T 0.2289
Hard spheres, simulated: L 0.3445, T 0.2228
Mean centre-of-mass energy: 0.2943 eV
Orbiting distance at that energy: 2.54 angstrom
Isotope-averaged masses: Si 28.09 u, N2 28.01 u
Isotope-averaged masses: L 0.5542, T 0.2215
Trial 10% relative-energy loss: L 0.5238, T 0.1905
Voltage across 1 cm: 6.0 V
PASS
```
